**Taper angle produced by a fast-etching surface layer**

A silicon nitride film carries a thin, oxygen-rich oxynitride skin, and an inert mask with one straight edge lies on the skin. HF removes the skin sideways under the mask and so uncovers the nitride strip by strip. The task is to find the shape of the nitride wall from the two etch rates. Cover the text below each "Predict" until you have an answer.

**1. Premises and coordinates**

Let x run along the film surface, at right angles to the mask edge, and let z run downward into the film. The film surface is z = 0, and the mask covers x > 0. The structure is uniform along the mask edge, so a cross-section in x and z suffices.

The model rests on these premises:

(a) The skin has zero thickness. At time t = 0 it vanishes from the open region x ≤ 0. From then on its edge recedes under the mask at the constant rate vt, so its position is x = vt·t.

(b) The film dissolves isotropically at the constant rate vb. From each uncovered surface point, etching spreads into the film at speed vb in all directions. A film point dissolves when the first of these disturbances reaches it.

(c) The skin is the faster layer: vb < vt.

(d) HF reaches each newly uncovered surface point without delay, and its composition and temperature stay constant.

(e) The film has thickness d and lies on a flat substrate that does not etch. The mask does not etch or move.

The angle θ is measured inside the remaining film, between its sloping wall and the substrate.

**2. A first guess to test**

**Predict:** Suppose each uncovered point etched straight down and in no other direction. What slope would the wall have?

The surface point at x is uncovered at time x/vt. By time t it has etched for t − x/vt, so the depth there would be

z = vb·(t − x/vt).

This is a straight line whose slope has magnitude vb/vt. Vertical etching would therefore give tan θ = vb/vt.

Premise (b) also allows oblique paths. A film point can be reached from a surface point to its left, which was uncovered earlier. The oblique path is longer but starts sooner, so the two effects must be weighed against each other.

**3. The arrival time from one surface point**

Take a film point (x, z) with x > 0 and z > 0. Let s ≥ 0 be the position of a surface point under the mask. That point is uncovered at time s/vt. Its distance from the film point is

r = √((x − s)² + z²).

The disturbance that starts at s therefore arrives at time

f(s) = s/vt + r/vb.

Surface points with s < 0 are uncovered at t = 0, just as s = 0 is, but they lie farther from (x, z). They cannot arrive before the disturbance from s = 0, so the search may be restricted to s ≥ 0.

**Predict:** What condition selects the surface point that wins?

The earliest arrival is the minimum of f. Differentiate once and twice with respect to s:

f′(s) = 1/vt − (x − s)/(vb·r)

f″(s) = z²/(vb·r³)

The second derivative is positive, so f is convex and a stationary point is its minimum. Setting f′(s) = 0 gives

(x − s)/r = vb/vt.

The left side is the sine of the angle between the path and the vertical. Since vb/vt lies between 0 and 1, there is one acute angle θ with

sin θ = vb/vt.

At this stage θ describes the winning path. Whether it is also the angle of the wall remains to be shown.

**4. The first arrival time**

The winning path is tilted by θ from the vertical and descends by z, so its horizontal run is z·tan θ. It starts at

s* = x − z·tan θ,

and its length is r = z/cos θ.

**Predict:** What happens if s* is negative?

Then f increases throughout s ≥ 0, because f is convex and its minimum lies to the left of zero. The winner is the corner s = 0. There are thus two cases.

Case A, x ≥ z·tan θ. Insert s* into f:

T = (x − z·tan θ)/vt + z/(vb·cos θ).

Replace 1/vt by sin θ/vb:

T = [x·sin θ − z·sin²θ/cos θ + z/cos θ]/vb.

The two terms in z combine through 1 − sin²θ = cos²θ:

T = (x·sin θ + z·cos θ)/vb.

Case B, 0 < x < z·tan θ. The corner wins, and

T = √(x² + z²)/vb.

In the open region, x ≤ 0, the nearest surface point lies directly overhead and is uncovered at t = 0. Hence T = z/vb there.

**5. The shape of the wall**

The etch front at time t consists of the points with T = t.

**Predict:** Which case gives a straight wall, and what is its angle?

In case A, T is linear in x and z, so the front is straight:

x·sin θ + z·cos θ = vb·t.

Solve for z, using vb = vt·sin θ:

z = (vt·t − x)·tan θ.

The depth falls to zero at x = vt·t, which is the skin edge. The slope has magnitude tan θ, so the wall makes the angle θ with the surface and with the parallel substrate. This proves the result:

**sin θ = vb/vt.**

The guess of section 2 had vb/vt as the tangent. For an acute angle tan θ > sin θ, so the isotropic wall is steeper than the wall made by vertical etching.

A second route confirms the sine. The straight wall moves sideways with the skin edge at speed vt. The component of this motion perpendicular to the wall is vt·sin θ. Isotropic etching requires that component to equal vb, which gives the same relation.

**6. When the whole wall is straight**

**Predict:** Is the wall straight down to the substrate at the moment the open region clears?

Case B supplies the answer. Its front is the circular arc

x² + z² = (vb·t)².

The arc meets the straight part where x = z·tan θ, that is, at

x = vb·t·sin θ, z = vb·t·cos θ.

At this point the slope of the arc is dz/dx = −x/z = −tan θ, so the arc and the line join without a kink.

The open region clears when vb·t = d, at

t₁ = d/vb.

The straight part then reaches down to the depth d·cos θ, which is less than d. Below it, the foot of the wall is still rounded. The straight part reaches the substrate when vb·t·cos θ = d, at

t₂ = d/(vb·cos θ).

Straight paths from the surface to points in the film do not enter the substrate, so the substrate leaves these arrival times unchanged. From t₂ onward the whole wall is one straight bevel. Its horizontal width is

b = d/tan θ,

and it moves under the mask at speed vt without changing its shape.

**7. Numerical illustration: an oxynitride skin on silicon nitride in HF**

Consider a model nitride film of thickness d = 120 nm. The assumed rates in HF are vb = 0.2 nm/s for the nitride and vt = 0.5 nm/s for the lateral removal of the skin. The results belong to this model.

**Predict:** Which ratio do you need first, and which inverse function do you apply to it?

The ratio is vb/vt = 0.400, and the inverse sine gives

θ = 23.6°.

Vertical etching alone would have given the smaller angle 21.8°.

The open region clears at t₁ = 600 s. The bevel becomes straight over the full thickness at t₂ = 655 s, so the etch must continue for 54.7 s after clearing.

At t₂ the skin edge lies vt·t₂ = 327 nm under the mask. The foot of the bevel lies at x = d·tan θ = 52.4 nm. The difference is the bevel width, b = 275 nm.